# Debugging a numerical check: Closed-form speciation of aqueous HF from free molecular HF

```python
"""Speciation of aqueous HF, parametrised by free molecular HF.

Result under test (concentrations in mol/L):
    h^2 = Kw + Ka*x*(1 + K*x),  f = Ka*x/h,  b = K*x*f,
    C = x + f + 2*b
x: free HF, h: H+, f: F-, b: HF2-, C: total fluoride,
Ka: acid constant, K: bifluoride constant, Kw: ion product of water.
Extensions: A is the net anionic charge concentration of spectator
ions, Kt forms H2F3- from HF2- and HF, Kd forms a neutral dimer.
The independent road starts from C and solves the fluoride and charge
balances by nested root searches, without the closed expressions.
"""
import numpy as np
from scipy.constants import R
from scipy.optimize import brentq

KA, KB, KW = 6.8e-4, 4.0, 1.0e-14     # rough values at 25 C
# species order: HF, H+, F-, HF2-, OH-, H2F3-, (HF)2
FLUORINE = np.array([1, 0, 1, 2, 0, 3, 2])
IONS = np.array([0, 1, 1, 1, 1, 1, 0])


def closed(x, A=0.0, Ka=KA, K=KB, Kw=KW, Kt=0.0, Kd=0.0):
    """Composition from the derived closed expressions."""
    Q = Kw + Ka * x * (1 + K * x + K * Kt * x**2)
    root = np.sqrt(A * A / 4 + Q)
    h = A / 2 + root if A >= 0 else Q / (root - A / 2)
    f = Ka * x / h
    b = K * x * f
    return np.array([x, h, f, b, Kw / h, Kt * x * b, Kd * x**2])


def balances(C, A=0.0, Ka=KA, K=KB, Kw=KW, Kt=0.0, Kd=0.0):
    """Composition at total fluoride C, from the balances themselves."""
    def mixture(h, f):
        x = h * f / Ka
        b = K * x * f
        return np.array([x, h, f, b, Kw / h, Kt * x * b, Kd * x * x])

    def fluoride_balanced(h):
        f = brentq(lambda v: FLUORINE @ mixture(h, v) / C - 1,
                   0.0, C, xtol=1e-30, rtol=1e-14)
        return mixture(h, f)

    def charge(log_h):
        y = fluoride_balanced(np.exp(log_h))
        return y[1] - A - y[2] - y[3] - y[4] - y[5]

    log_h = brentq(charge, np.log(1e-14), np.log(C + abs(A) + 1),
                   xtol=1e-14, rtol=1e-14)
    return fluoride_balanced(np.exp(log_h))


def agree(y, **options):
    """Compare a numerically balanced mixture with the closed forms."""
    assert np.allclose(y, closed(y[0], **options), rtol=1e-7, atol=1e-25)


# Closed expressions against the balances, from very dilute to strong.
cases = [(1e-9, {}), (1e-5, {}), (0.2, {}), (5.0, {}),
         (0.2, {"A": 0.002}), (0.2, {"A": -0.1}),
         (0.2, {"Kt": 0.5, "Kd": 2.7})]
for x, options in cases:
    formula = closed(x, **options)
    solved = balances(FLUORINE @ formula, **options)
    assert np.allclose(solved, formula, rtol=1e-7, atol=1e-25)

# Total fluoride rises with free HF, also with spectator ions.
grid = np.geomspace(1e-10, 10, 400)
for A in (-0.1, 0.0, 0.002):
    totals = np.array([FLUORINE @ closed(x, A=A) for x in grid])
    assert np.all(np.diff(totals) > 0)


def cubic_roots(C):
    """Roots in x of the equation that inverts C(x) without hydroxide."""
    x = np.poly1d([1.0, 0.0])
    p = (C - x)**2 * (1 + KB * x) - KA * x * (1 + 2 * KB * x)**2
    roots = p.roots
    assert np.max(np.abs(np.imag(roots))) < 1e-9 * C
    return np.sort(np.real(roots))


for x in (1e-3, 0.2, 5.0):
    C = FLUORINE @ closed(x, Kw=0.0)
    low, physical, high = cubic_roots(C)
    assert low < -1 / KB and 0 < physical < C < high
    assert abs(physical / x - 1) < 1e-8

# Limits of large concentration, from the polynomial root.
s = np.sqrt(KA * KB)
f_limit, ratio_limit = np.sqrt(KA / KB), s / (1 + 2 * s)
C_big = 1e6
x_big = cubic_roots(C_big)[1]
f_big = (C_big - x_big) / (1 + 2 * KB * x_big)
assert abs(f_big / f_limit - 1) < 1e-5
assert abs(f_big * (1 + KB * x_big) / C_big / ratio_limit - 1) < 1e-5

# Logarithmic slope of acidity, from independently balanced mixtures.
for x in (1e-3, 0.2, 5.0):
    C = FLUORINE @ closed(x)
    y1, y2 = balances(C * 0.999), balances(C * 1.001)
    slope = np.log(y2[1] / y1[1]) / np.log(y2[0] / y1[0])
    expected = (1 + 2 * KB * x) / (2 * (1 + KB * x))
    assert abs(slope - expected) < 1e-5

# Equal fluoride and bifluoride at x = 1/K, located from the balances.
C_equal = brentq(lambda c: np.log(balances(c)[3] / balances(c)[2]),
                 0.01, 2.0)
assert abs(balances(C_equal)[0] * KB - 1) < 1e-8

# Size of the hydroxide correction in a very dilute solution.
x = 1e-9
solved = balances(FLUORINE @ closed(x))
short_h = np.sqrt(KA * x * (1 + KB * x))
estimate = KW / (2 * KA * x * (1 + KB * x))
assert abs((solved[1] / short_h - 1) / estimate - 1) < 0.01

# Worked example: dilute HF bath.
x0 = 0.2
base = closed(x0)
C0 = FLUORINE @ base
molar_mass_HF, density = 20.006, 1000.0       # g/mol, g/L (rough)
no_bifluoride = balances(C0, K=0.0)
assert no_bifluoride[1] < base[1]             # bifluoride adds acidity

# Activity: one Davies coefficient for every singly charged ion.
gamma = 1.0
for _ in range(40):
    active = balances(C0, Ka=KA / gamma**2)
    ionic = 0.5 * IONS @ active
    root_I = np.sqrt(ionic)
    new_gamma = 10**(-0.51 * (root_I / (1 + root_I) - 0.3 * ionic))
    change, gamma = abs(new_gamma - gamma), new_gamma
assert change < 1e-10
ideal_at_same_x = np.sqrt(KA * active[0] * (1 + KB * active[0]))
assert abs(gamma * active[1] / ideal_at_same_x - 1) < 1e-6

# Dissolved oxide: both faces of each wafer, SiF6(2-) and 2 H+ formed.
wafers, bath_L, film_nm, diameter_mm = 50, 30.0, 100.0, 300.0
oxide_density, molar_mass_SiO2 = 2200.0, 0.06008   # kg/m3, kg/mol
area = 2 * np.pi * (diameter_mm * 1e-3 / 2)**2
silicon = (wafers * area * film_nm * 1e-9 * oxide_density
           / molar_mass_SiO2 / bath_L)

# Warmer bath: rough dissociation enthalpy.
enthalpy, T0, dT = -13e3, 298.15, 5.0
Ka_warm = KA * np.exp(-enthalpy / R * (1 / (T0 + dT) - 1 / T0))

Kt_trial, Kd_trial = 0.5, 2.7                 # L/mol, trial values
variants = {
    "H2F3- present": (C0, {"Kt": Kt_trial}),
    "neutral dimer": (C0, {"Kd": Kd_trial}),
    "K raised 25 %": (C0, {"K": 1.25 * KB}),
    "bath 5 K warmer": (C0, {"Ka": Ka_warm}),
    "dissolved oxide": (C0 - 6 * silicon, {"A": 2 * silicon}),
}
effects = {"activity": active}
for name, (C, options) in variants.items():
    effects[name] = balances(C, **options)
    agree(effects[name], **options)

print(f"Ka = {KA:.2e} mol/L, K = {KB:.2f} L/mol (rough)")
print(f"Kw = {KW:.1e} (mol/L)^2")
print(f"free HF x = {x0:.3f} mol/L, K*x = {KB * x0:.3f}")
print(f"H+ h = {base[1]:.5f} mol/L")
print(f"F- f = {base[2]:.5f} mol/L")
print(f"HF2- b = {base[3]:.5f} mol/L")
print(f"OH- = {base[4]:.3e} mol/L")
print(f"total fluoride C = {C0:.5f} mol/L")
print(f"molar mass HF = {molar_mass_HF:.3f} g/mol")
print(f"solution density = {density:.0f} g/L (rough)")
print(f"HF content = {100 * C0 * molar_mass_HF / density:.3f} wt%")
print(f"ideal pH = {-np.log10(base[1]):.3f}")
print(f"h/C = {base[1] / C0:.4f}, b/x = {base[3] / x0:.4f}")
roots0 = cubic_roots(C0)
print("cubic roots =", ", ".join(f"{r:.4f}" for r in roots0), "mol/L")
print(f"same C, no HF2-: h = {no_bifluoride[1]:.5f} mol/L")
print(f"same C, no HF2-: x = {no_bifluoride[0]:.5f} mol/L")
print(f"f = b at x = {1 / KB:.3f} mol/L, C = {C_equal:.4f} mol/L")
print(f"large-x limit: f = {f_limit:.5f} mol/L")
print(f"large-x limit: h/C = {ratio_limit:.4f}, s = {s:.4f}")
hydroxide = KW / (2 * KA * x0 * (1 + KB * x0))
print(f"hydroxide correction to h = {hydroxide:.2e} (relative)")
x_one = brentq(lambda v: closed(v)[1] / closed(v, Kw=0.0)[1] - 1.01,
               1e-11, 1e-6, xtol=1e-20)
print(f"hydroxide correction 1 % at x = {x_one:.2e} mol/L")
print(f"  there C = {FLUORINE @ closed(x_one):.2e} mol/L")
print("table: x, h, f, b, C in mol/L; h/C")
for x in (1e-6, 1e-4, 1e-2, 0.2, 1.0):
    y = closed(x)
    C = FLUORINE @ y
    print(f"  {x:.1e} {y[1]:.3e} {y[2]:.3e} {y[3]:.3e}"
          f" {C:.3e} {y[1] / C:.4f}")
print(f"activity coefficient = {gamma:.4f}")
print(f"ionic strength = {ionic:.5f} mol/L")
print(f"pH with activity = {-np.log10(gamma * active[1]):.3f}")
print(f"trial Kt = {Kt_trial:.2f}, Kd = {Kd_trial:.2f} L/mol")
print(f"dissociation enthalpy = {enthalpy / 1e3:.1f} kJ/mol (rough)")
print(f"Ka at +{dT:.0f} K = {Ka_warm:.3e} mol/L")
print(f"load: {wafers} wafers, {diameter_mm:.0f} mm, both faces")
print(f"oxide film = {film_nm:.0f} nm, bath = {bath_L:.0f} L")
print(f"oxide density = {oxide_density:.0f} kg/m3 (rough)")
print(f"dissolved silicon = {silicon:.3e} mol/L")
print(f"fluoride bound = {6 * silicon:.3e} mol/L")
print("changes from neglected effects in x, h, b (%)")
for name, y in effects.items():
    dx, dh, db = 100 * (y[[0, 1, 3]] / base[[0, 1, 3]] - 1)
    print(f"  {name}: {dx:+.1f}, {dh:+.1f}, {db:+.1f}")
largest = max(effects, key=lambda n: abs(effects[n][3] / base[3] - 1))
print(f"largest effect on HF2-: {largest}")
print("tests ok")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 86, in <module>
    low, physical, high = cubic_roots(C)
                          ^^^^^^^^^^^^^^
  File "check.py", line 78, in cubic_roots
    p = (C - x)**2 * (1 + KB * x) - KA * x * (1 + 2 * KB * x)**2
        ~~~~~~~~~~~~~~~~~~~~~~~~~~^~~~~~~~~~~~~~~~~~~~~~~~~~~~~~
ValueError: operands could not be broadcast together with shapes (2,) (4,)
```

The author's reading of the failure: The inverse-problem polynomial was built as C − x, with C a numpy number and x a numpy polynomial object. Numpy then treated the polynomial as a plain coefficient array, so the next operations had incompatible shapes. The program now writes the squared factor as (x − C)², which is the same polynomial and keeps it a polynomial object. The physics, the tested quantities and all tolerances are unchanged.

Diff:

```diff
@@ -76,6 +76,8 @@
     """Roots in x of the equation that inverts C(x) without hydroxide."""
     x = np.poly1d([1.0, 0.0])
-    p = (C - x)**2 * (1 + KB * x) - KA * x * (1 + 2 * KB * x)**2
+    # The polynomial stands first so that numpy keeps it a polynomial.
+    p = (x - C)**2 * (KB * x + 1) - KA * x * (2 * KB * x + 1)**2
     roots = p.roots
+    assert len(roots) == 3
     assert np.max(np.abs(np.imag(roots))) < 1e-9 * C
     return np.sort(np.real(roots))
```

Output now:

```
Ka = 6.80e-04 mol/L, K = 4.00 L/mol (rough)
Kw = 1.0e-14 (mol/L)^2
free HF x = 0.200 mol/L, K*x = 0.800
H+ h = 0.01565 mol/L
F- f = 0.00869 mol/L
HF2- b = 0.00695 mol/L
OH- = 6.391e-13 mol/L
total fluoride C = 0.22260 mol/L
molar mass HF = 20.006 g/mol
solution density = 1000 g/L (rough)
HF content = 0.445 wt%
ideal pH = 1.806
h/C = 0.0703, b/x = 0.0348
cubic roots = -0.2502, 0.2000, 0.2503 mol/L
same C, no HF2-: h = 0.01197 mol/L
same C, no HF2-: x = 0.21063 mol/L
f = b at x = 0.250 mol/L, C = 0.2777 mol/L
large-x limit: f = 0.01304 mol/L
large-x limit: h/C = 0.0472, s = 0.0522
hydroxide correction to h = 2.04e-11 (relative)
hydroxide correction 1 % at x = 7.32e-10 mol/L
  there C = 6.99e-07 mol/L
table: x, h, f, b, C in mol/L; h/C
  1.0e-06 2.608e-05 2.608e-05 1.043e-10 2.708e-05 0.9631
  1.0e-04 2.608e-04 2.607e-04 1.043e-07 3.609e-04 0.7226
  1.0e-02 2.659e-03 2.557e-03 1.023e-04 1.276e-02 0.2084
  2.0e-01 1.565e-02 8.692e-03 6.954e-03 2.226e-01 0.0703
  1.0e+00 5.831e-02 1.166e-02 4.665e-02 1.105e+00 0.0528
activity coefficient = 0.8767
ionic strength = 0.01766 mol/L
pH with activity = 1.810
trial Kt = 0.50, Kd = 2.70 L/mol
dissociation enthalpy = -13.0 kJ/mol (rough)
Ka at +5 K = 6.237e-04 mol/L
load: 50 wafers, 300 mm, both faces
oxide film = 100 nm, bath = 30 L
oxide density = 2200 kg/m3 (rough)
dissolved silicon = 8.628e-04 mol/L
fluoride bound = 5.177e-03 mol/L
changes from neglected effects in x, h, b (%)
  activity: -1.4, +12.9, +12.0
  H2F3- present: -0.7, +1.7, -3.0
  neutral dimer: -37.9, -28.1, -46.3
  K raised 25 %: -1.0, +4.6, +17.2
  bath 5 K warmer: +0.4, -3.9, -3.7
  dissolved oxide: -1.8, +4.4, -7.6
largest effect on HF2-: neutral dimer
tests ok
```
